# Ito subtraction and squared-slope growth in the lattice Kardar-Parisi-Zhang equation

## Dimensions and symmetry

A one-dimensional growing edge with height $h(x,t)$ obeys, in the Kardar-Parisi-Zhang (KPZ) description,

$$\partial_t h=\nu\,\partial_x^2h+\frac{\lambda}{2}(\partial_xh)^2+\eta,\qquad \langle\eta(x,t)\eta(x',t')\rangle=2D\,\delta(x-x')\delta(t-t'). \tag{1}$$

Give height, lateral distance and time the independent units $H$, $X$ and $T$. Then $\nu$ has unit $X^2/T$, $\lambda$ has $X^2/(HT)$ and $D$ has $H^2X/T$. A velocity $\lambda^\alpha D^\beta\nu^\gamma a^\delta$, with $a$ the lattice spacing, has unit $H/T$ if

$$\beta=\frac{1+\alpha}{2},\qquad \gamma=\frac{1-3\alpha}{2},\qquad \delta=\frac{\alpha-3}{2}. \tag{2}$$

Reversing the signs of both $h$ and $\lambda$ leaves (1) unchanged in form and reverses the velocity, so the velocity is odd in $\lambda$. If it can be expanded in $\lambda$, its first two terms on a long lattice are proportional to $\lambda D/(\nu a)$ and $\lambda^3D^2/\nu^4$. The first diverges as $a\to0$; the second does not contain $a$. The Ito correction and the squared slopes both contribute to the first. It remains to find their coefficients and what is left after they are added.

## The lattice model and the Ito term

Take a ring of $N$ sites and length $L=Na$. A delta function in space becomes $1/a$ on one site, so each site carries noise $\sqrt{2D/a}\,dW_i$, with independent Wiener processes $W_i$. Let $\lambda>0$; the other sign follows from the symmetry above. Define

$$g=\frac{\lambda}{2\nu},\qquad Z_i=e^{gh_i},\qquad c=\frac{gD}{a}=\frac{\lambda D}{2\nu a},\qquad \epsilon=\frac{g^2aD}{\nu}. \tag{3}$$

The model is defined by the Ito equation

$$dZ_i=\frac{\nu}{a^2}(Z_{i+1}+Z_{i-1}-2Z_i)\,dt+g\sqrt{\frac{2D}{a}}\,Z_i\,dW_i. \tag{4}$$

Since $dW_i^2=dt$, the logarithm must be expanded to second order:

$$dh_i=\frac1g\left[\frac{dZ_i}{Z_i}-\frac{(dZ_i)^2}{2Z_i^2}\right],\qquad \frac{(dZ_i)^2}{Z_i^2}=\frac{2g^2D}{a}\,dt. \tag{5}$$

The second term contributes $-(1/2g)(2g^2D/a)=-gD/a=-c$. Hence

$$dh_i=(F_i-c)\,dt+\sqrt{\frac{2D}{a}}\,dW_i,\qquad F_i=\frac{\nu}{ga^2}\left[e^{g\delta_i}+e^{-g\delta_{i-1}}-2\right], \tag{6}$$

where $\delta_i=h_{i+1}-h_i$. The subtraction $c$ holds at any coupling. For $\lambda=1.3$, $\nu=0.8$, $D=0.6$ and $a=0.5$ in model units, (3) gives $c=0.975$. Averaging the logarithm of one Ito step of relative standard deviation 0.01 gives a drift of $-0.975146$. The excess is the fourth-order term of the logarithm, a relative $1.5\times10^{-4}$, which vanishes with the step.

To see how $F_i$ contains the KPZ terms, expand it:

$$F_i=\frac{\nu}{a^2}(\delta_i-\delta_{i-1})+\frac{\nu g}{2a^2}(\delta_i^2+\delta_{i-1}^2)+\frac{\nu g^2}{6a^2}(\delta_i^3-\delta_{i-1}^3)+\frac{\nu g^3}{24a^2}(\delta_i^4+\delta_{i-1}^4)+\cdots \tag{7}$$

The first term is lattice smoothing. Because $\nu g=\lambda/2$, the second is $\lambda/2$ times the average of the squared slopes on the two adjoining bonds. The ring average removes odd terms, since each bond enters once with each sign:

$$\bar F=\frac1N\sum_iF_i=\frac{2\nu}{ga^2}\,\frac1N\sum_i(\cosh g\delta_i-1). \tag{8}$$

## An identity for the stationary velocity

Let $S=\sum_iZ_i$ and $p_i=Z_i/S$. The smoothing term in (4) cancels in the sum, so $dS$ contains noise alone. Ito's rule gives

$$\frac1g\,d\ln S=\sqrt{\frac{2D}{a}}\sum_ip_i\,dW_i-c\sum_ip_i^2\,dt. \tag{9}$$

The drift follows from $-(1/2g)(2g^2D/a)\sum_ip_i^2=-c\sum_ip_i^2$.

The mean height $\bar h$ must have the same long-time velocity as $g^{-1}\ln S$ if their difference $U=g^{-1}\ln S-\bar h$ becomes stationary. From (6) and (9), the drift of $U$ is

$$c\left(1-\sum_ip_i^2\right)-\bar F. \tag{10}$$

The inequality of arithmetic and geometric means gives $U\ge g^{-1}\ln N$. By (8), $\bar F$ grows without limit when any height difference does, so (10) is then negative and pulls the profile back. The noise acts in every relative direction. The relative heights therefore have a unique stationary state. There the average of (10) vanishes:

$$\langle\bar F\rangle=c\left(1-\left\langle\sum_ip_i^2\right\rangle\right),\qquad v=\langle\bar F\rangle-c=-c\left\langle\sum_ip_i^2\right\rangle. \tag{11}$$

This holds for any $\epsilon$ on a finite ring. The sum $\sum_ip_i^2$ is $1/N$ when $Z$ is uniform and approaches 1 when one site holds nearly all of it. The growth from the full exponential differences thus cancels $c$ up to this measure of concentration. What the squared slopes alone contribute requires their variance.

## Squared slopes at weak coupling

At $g=0$ the heights obey a linear equation. A Fourier mode with phase $q=2\pi m/N$ per site, $m=1,\ldots,N-1$, relaxes at the rate $\kappa_q=2\nu(1-\cos q)/a^2$. Noise of strength $2D/a$ gives its normalized amplitude the variance $D/(a\kappa_q)$. Taking a bond difference multiplies this by $2(1-\cos q)$, leaving the same value $s=aD/\nu$ for every mode. Summing over nonzero modes gives

$$\langle\delta_i\delta_{i+r}\rangle_0=\frac{s}{N}\sum_{q\ne0}\cos(qr)=s\left(\delta_{r,0}-\frac1N\right). \tag{12}$$

Here $\delta_{r,0}$ is the Kronecker symbol. The $-1/N$ arises because the differences around a ring sum to zero. The squared-slope velocity is therefore

$$G_2=\frac{\lambda}{2}\frac{\langle\delta_i^2\rangle}{a^2},\qquad G_2\big|_{g\to0}=\frac{\lambda D}{2\nu a}\left(1-\frac1N\right)=c\left(1-\frac1N\right), \tag{13}$$

where $g\to0$ refers to the slope variance and the prefactor $\lambda$ is retained. This is the cancellation at leading order.

The definition of slope matters. The centred slope $(\delta_i+\delta_{i-1})/(2a)$ has variance

$$\frac{2s(1-1/N)-2s/N}{4a^2}=\frac{D}{2\nu a}\left(1-\frac2N\right), \tag{14}$$

and in the same linear state it would give $c(1-2/N)/2$. On a long ring this cancels half of $c$.

## The finite remainder

For the next order the height fluctuations are needed. A separation of $r$ bonds has, by (12), the variance

$$\langle(h_{i+r}-h_i)^2\rangle_0=rs\left(1-\frac1N\right)-r(r-1)\frac{s}{N}=s\left(r-\frac{r^2}{N}\right). \tag{15}$$

With $u_i=h_i-\bar h$, the mean square equals half the average squared difference over all pairs:

$$\langle u_i^2\rangle_0=\frac{s}{2N}\sum_{r=0}^{N-1}\left(r-\frac{r^2}{N}\right)=\frac{s}{2N}\left[\frac{N(N-1)}2-\frac{(N-1)(2N-1)}6\right]=s\,\frac{N^2-1}{12N}. \tag{16}$$

Now expand the concentration, using $\sum_iu_i=0$:

$$\sum_ip_i^2=\frac{\sum_ie^{2gu_i}}{(\sum_ie^{gu_i})^2}=\frac{N+2g^2\sum_iu_i^2+\cdots}{N^2+Ng^2\sum_iu_i^2+\cdots}=\frac1N+\frac{g^2}{N^2}\sum_iu_i^2+\cdots \tag{17}$$

Reversing both $g$ and $u$ reverses $F_i$, so the average of (17) is even in $g$. Changes of the stationary distribution at first order in $g$ therefore do not contribute at order $g^2$. Assuming that stationary averages have a power expansion in $g$ at fixed $N$, and using $g^2s=\epsilon$,

$$\left\langle\sum_ip_i^2\right\rangle=\frac1N+\epsilon\,\frac{N^2-1}{12N^2}+O(\epsilon^2). \tag{18}$$

Inserting this in (11), with $c\epsilon=\lambda^3D^2/(8\nu^4)$, gives

$$v=-\frac{\lambda D}{2\nu L}-\frac{\lambda^3D^2}{96\nu^4}\left(1-\frac1{N^2}\right)+O(c\epsilon^2). \tag{19}$$

The term in $1/a$ is gone. The first remainder comes from the missing uniform mode and vanishes on a long ring; the second has the cubic form found in (2).

The squared slopes do not account for this remainder alone. The quartic part of (8) is $(\nu g^3/12a^2)\langle\delta_i^4\rangle$. For a Gaussian difference $\langle\delta_i^4\rangle=3\langle\delta_i^2\rangle^2$, and division by $c=\nu gs/a^2$ gives $\epsilon(1-1/N)^2/4$. Subtracting it from (11) yields

$$\frac{G_2}{c}=1-\frac1N-\epsilon\left[\frac{N^2-1}{12N^2}+\frac14\left(1-\frac1N\right)^2\right]+O(\epsilon^2). \tag{20}$$

When $N$ is large but $\epsilon N$ is small, the correction is $-\epsilon/3$. The quartic term returns $+\epsilon/4$, and their sum is the $-\epsilon/12$ in the velocity. The quartic velocity survives small $a$ because $\delta_i^2$ is of order $a$, so $\delta_i^4/a^2$ remains finite.

The expansion in (17) needs small $g^2\langle u_i^2\rangle$, which is about $\epsilon N/12$. Refining the lattice at fixed $L$ makes $\epsilon$ small but keeps $\epsilon N=g^2DL/\nu$ fixed. Small $\epsilon$ alone therefore does not justify the derivation for a long ring.

## Two sites and stronger coupling

On a two-site ring both neighbours of a site are the other site. The variable $w=g(h_1-h_2)$ then obeys

$$dw=-\frac{4\nu}{a^2}\sinh w\,dt+2g\sqrt{\frac Da}\,dW. \tag{21}$$

Its diffusion coefficient is $2g^2D/a$. Setting the probability current to zero gives $\rho'/\rho=-(2/\epsilon)\sinh w$, hence

$$\rho(w)\propto\exp\left(-\frac2\epsilon\cosh w\right),\qquad \langle f'(w)\rangle=\frac2\epsilon\langle f(w)\sinh w\rangle. \tag{22}$$

The second relation is integration by parts. With $f=\tanh(w/2)$ it becomes

$$\frac2\epsilon\langle\cosh w-1\rangle=\frac12\left\langle1-\tanh^2\frac w2\right\rangle. \tag{23}$$

The left side is $\langle\bar F\rangle/c$. Since $\sum_ip_i^2=[1+\tanh^2(w/2)]/2$, the right side is $1-\langle\sum_ip_i^2\rangle$, in agreement with (11).

Quadrature at $\epsilon=0.02$ gives $\langle\sum_ip_i^2\rangle=0.501238$ and $G_2/c=0.497527$; (18) and (20) give 0.50125 and 0.4975. At $\epsilon=5$ the exponential growth is $0.384c$, while the squared slopes give $0.285c$. The identity survives strong coupling, but the squared slopes are then a poor substitute for the exponential differences.

Longer rings were simulated with 2000 copies and a time step of $0.05a^2/\nu$. Averages covered 60 units of $a^2/\nu$ after 30 units of relaxation. Velocities are in units of each run's own $c$.

| $N$ | $\epsilon$ | $\langle\sum p^2\rangle$ | $G_2/c$ | $G_2/c$ from (20) | $v/c$ |
|---|---|---|---|---|---|
| 8 | 0.10 | 0.1331 | 0.8489 | 0.8477 | −0.1309 |
| 8 | 0.50 | 0.1625 | 0.7613 | 0.7383 | −0.1638 |
| 16 | 0.25 | 0.0827 | 0.8678 | 0.8618 | −0.0826 |

In each run $v/c$ was tested against $-\langle\sum_ip_i^2\rangle$ and agreed within 0.008, the allowance for sampling and time-step error. The last digits in the table are not converged, since sampling and time-step errors can reach a few thousandths. The last two rows describe the same $L$, $\nu$, $\lambda$ and $D$, with $a$ halved in the last. Although $c$ doubles, the net velocity in units of the coarse-lattice $c$ is $-0.1638$ before and $-0.1652$ after. The two values agree within that error. Here $\epsilon N=4$, so the expansion parameter $\epsilon N/12=1/3$ is only moderately small, and the remainder still stays close to (19). These runs do not settle the case of much larger $\epsilon N$.

## Which equation carries the subtraction

Suppose the lattice growth law is instead written directly as $dh_i=F_i\,dt+\sqrt{2D/a}\,dW_i$. A uniform velocity does not affect relative heights, so the stationary state is unchanged, but the mean velocity is now $+c(1-\langle\sum_ip_i^2\rangle)$. Nothing cancels it. Its variable $Z_i$ obeys (4) with the extra drift $gcZ_i$, which is the term that converts a Stratonovich product into an Ito product. The subtraction therefore belongs to the definition of $h$ through the Ito equation (4). It is not an additional force slowing the surface, and moving to a frame of velocity $c$ converts one description into the other.

## An advancing step on silicon

Consider one atomic step on Si(111) near 900 °C, with $h$ its position in the surface plane. Suppose that exchange with a reservoir holds the adatoms beside it at a fixed supersaturation. Let $\tilde\beta$ be its stiffness and $\Gamma$ its kinetic coefficient. Relaxation of the energy $(\tilde\beta/2)\int(\partial_xh)^2dx$ gives $\nu=\Gamma\tilde\beta/(k_BT)$. Thermal equilibrium at zero growth requires $D/\nu=k_BT/\tilde\beta$, hence $D=\Gamma$. Apart from this smoothing, the fixed supersaturation drives the step normal to itself at a speed $\lambda$ that does not depend on its shape, so $\partial_th=\lambda\sqrt{1+(\partial_xh)^2}\simeq\lambda+(\lambda/2)(\partial_xh)^2$. The constant is removed by a moving frame, and the KPZ coefficient is the step speed.

The reservoir is essential. If every deposited atom stays on the surface and joins a step, the mean step speed is the deposition rate times the terrace width, whatever the shape of the step, and the squared slopes cannot raise it. The numbers below therefore show the scales for a step fed by a reservoir; they do not predict the speed in growth where all deposited atoms are kept. Real silicon near 900 °C is close to that second case, because its exchange with the vapour is far slower than one bilayer per second.

Rough values are $\tilde\beta=0.3$ eV/nm and $\Gamma=5\times10^4$ nm³/s. At 1173 K, $k_BT=0.1011$ eV, so $\nu=1.48\times10^5$ nm²/s and $D/\nu=0.337$ nm. For the speed take $\lambda=100$ nm/s, equal to that of a step collecting one bilayer per second from a terrace 100 nm wide. These inputs are treated as exact below, so that small differences can be seen. With a coarse-graining cell $a=4$ nm,

$$c=\frac{100\times0.337}{2\times4}\ \text{nm/s}=4.21\ \text{nm/s}=15.2\ \mu\text{m/h}. \tag{24}$$

For $L=400$ nm, $N=100$ and the squared slopes of the linear state give 4.17 nm/s. The step law above is written directly for $h$, so nothing is subtracted from it, and in its quadratic form, with bond slopes and this cell size, the squared slopes raise its mean speed by 4.17 nm/s. Centred slopes would give only 2.06 nm/s, so the increase depends on how the slope is defined and is not a measurable property of the step by itself. In the model defined by (4), $c$ is subtracted from the bond-slope value. The difference, $-0.042$ nm/s, is $-c/N$. With $L$ and all coefficients fixed, cells of 2 and 8 nm change $c$ to 8.42 and 2.11 nm/s but leave this difference unchanged. The coupling is $\epsilon=1.5\times10^{-7}$, and $\epsilon N=1.5\times10^{-5}$ lies well inside the range of (19). The cubic remainder is $-5\times10^{-8}$ nm/s, negligible here.

At fixed stiffness and kinetic coefficient, $c$ is proportional to the step speed. Real steps also break the assumption of isotropic advance. For a normal speed $V(\theta)$ at step angle $\theta$, expansion of $V(\theta)\sqrt{1+(\partial_xh)^2}$ gives $\lambda=V(0)+V''(0)$. A trial 2 % modulation proportional to $\cos3\theta$, with the fastest advance at $\theta=0$, lowers $\lambda/V(0)$ by 18 %, taking $c$ to about 3.5 nm/s at fixed $V(0)$. With the opposite sign it raises the ratio by 18 %. Either way the squared-slope velocity is rescaled by the same factor as $c$, so the two still cancel at leading order in the model defined by (4).

Higher powers of the slope matter less for these inputs. The bond slope variance is 0.083, and keeping the full square root in the drive alone, with the step energy still quadratic, lowers the slope-induced growth by 5 % relative to its quadratic value, or 0.22 nm/s. If an isotropic line energy $\tilde\beta\int\sqrt{1+(\partial_xh)^2}\,dx$ is also kept in full, its equilibrium slope distribution is wider and the growth rises instead, by 6 % or 0.25 nm/s. Either change is five to six times the difference of 0.042 nm/s found above, and both vary with the cell size. The small difference is therefore a property of the quadratic model defined by (4), not a prediction for the full step law. Without the reservoir, terrace diffusion would change the equation itself. Let steps bend in phase and collect all deposited adatoms from the lower terrace alone, with deposition rate $R$, terrace width $\ell$ and adatom diffusivity $D_s$. The adatom coverage at distance $y$ ahead of the step, measured from its value at the step, is $n_0=(R/D_s)(\ell y-y^2/2)$. For a long-wave bend, $n=n_0(y-h)$ carries a total lateral current $D_s(\partial_xh)n_0(\ell)=(R\ell^2/2)\partial_xh$. Conservation then makes the deposition-driven step velocity $R\ell-(R\ell^2/2)\partial_x^2h$. Its average along the step is $R\ell$, with no squared-slope term, as stated above. For $R\ell=\lambda$ the curvature term is destabilizing, with a coefficient $\lambda\ell/2$ equal to 3.4 % of the reservoir model's $\nu$. This small ratio does not make the step stable: when all atoms are kept, the smoothing of the longest waves is of fourth order in the wavenumber, so the destabilizing term wins there. The wavelength above which it wins depends on the product of $D_s$ and the equilibrium adatom density. For values from $10^7$ to $10^9$ s⁻¹ it runs from about 270 nm to 3 µm, so a step only 400 nm long can still be stable. In the reservoir model, the shot noise of attaching atoms is $6\times10^{-5}$ of the thermal noise for an area of 0.064 nm² per atom. For $L=400$ nm the root-mean-square wandering is 3.4 nm, small beside the 100 nm terrace; it grows as $\sqrt L$.

## Calculated quantities

```
One-step test: Ito drift measured -0.975146, formula -0.975000 (model units)
Two sites, eps=0.02: sum p^2=0.501238, exp growth/c=0.498762, square growth/c=0.497527
Two sites, eps=0.5: sum p^2=0.525498, exp growth/c=0.474502, square growth/c=0.449843
Two sites, eps=5: sum p^2=0.616044, exp growth/c=0.383956, square growth/c=0.285286
Simulation weak: N=8, eps=0.1, eps*N=0.8
  sum p^2: measured 0.1331, first order 0.1332
  growth/c: exponential 0.8667, squares 0.8489, first-order squares 0.8477
  net velocity/c: -0.1309
Simulation coarse: N=8, eps=0.5, eps*N=4
  sum p^2: measured 0.1625, first order 0.1660
  growth/c: exponential 0.8315, squares 0.7613, first-order squares 0.7383
  net velocity/c: -0.1638
Simulation fine: N=16, eps=0.25, eps*N=4
  sum p^2: measured 0.0827, first order 0.0833
  growth/c: exponential 0.9137, squares 0.8678, first-order squares 0.8618
  net velocity/c: -0.0826
Same ring, net velocity in units of coarse c: coarse -0.1638, fine -0.1652
Example inputs: T=1173 K, stiffness=0.3 eV/nm, mobility=5.0e+04 nm^3/s
  terrace=100 nm, deposition=1 bilayer/s, a=4 nm, L=400 nm
  k_B T=0.1011 eV, nu=1.4840e+05 nm^2/s, D=5.0e+04 nm^3/s, lambda=100 nm/s
  D/nu=0.3369 nm, g=3.3694e-04 1/nm
a=2 nm, N=200: c=8.42344 nm/s, linear-state squares=8.38133 nm/s
  squares minus c=-0.04212 nm/s, centred squares=4.16960 nm/s
a=4 nm, N=100: c=4.21172 nm/s, linear-state squares=4.16960 nm/s
  squares minus c=-0.04212 nm/s, centred squares=2.06374 nm/s
  c=15.1622 um/h, eps=1.5301e-07, eps*N=1.5301e-05
  remainder: length part -0.04212 nm/s, nonlinear part -5.3696e-08 nm/s
a=8 nm, N=50: c=2.10586 nm/s, linear-state squares=2.06374 nm/s
  squares minus c=-0.04212 nm/s, centred squares=1.01081 nm/s
Neglected: bond slope variance=0.08339, higher slopes change growth by -5.27 %
  2 % threefold speed modulation changes lambda/speed by -17.65 %
  atom area=0.064 nm^2, shot noise/thermal noise=6.400e-05
  one-sided terrace diffusion/nu=3.37 %
  step width=3.351 nm, width/terrace=3.35 %
```
